# Fowler–Nordheim field emission: triangular barrier, image rounding and Forbes's approximation: test program

```python
"""
Field emission from a free-electron metal at zero temperature.
Result under test (Hartree atomic units, energies from the Fermi level):
    J = F^2 / (16 pi^2 phi t^2) * exp(-v * 4 sqrt(2) phi^(3/2) / (3 F))
phi: work function; F: force of the field on an electron; f = F / phi^2.
Triangular barrier phi - F x: v = t = 1.
Image-rounded barrier phi - F x - 1/(4 x): v(f) is an elliptic function,
t = v - (4/3) f dv/df, and Forbes's form is v ~ 1 - f + (f/6) ln f.
G: WKB exponent, D = exp(-G); d: decay width in energy, 1/d = dG/dphi.
P: true transmission divided by exp(-G), set to one in the formula for J.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.special import airy, ellipe, ellipkm1

PI = np.pi
R2 = np.sqrt(2.0)


def exponent_by_quadrature(height, force, image=0.25):
    """Twice the integral of the decay constant between turning points."""
    root = np.sqrt(height**2 - 4 * image * force)
    x_in = (height - root) / (2 * force)
    x_out = (height + root) / (2 * force)
    middle, half = (x_in + x_out) / 2, (x_out - x_in) / 2

    def integrand(angle):
        x = middle + half * np.sin(angle)
        barrier = height - force * x
        if image > 0:
            barrier -= image / x
        return 2 * np.sqrt(2 * max(barrier, 0.0)) * half * np.cos(angle)

    return quad(integrand, -PI / 2, PI / 2, epsabs=1e-11,
                epsrel=1e-10, limit=200)[0]


def triangle_exponent(height, force):
    return 4 * R2 * height**1.5 / (3 * force)


def nordheim(f):
    """Elliptic-integral formulas for v, dv/df and t."""
    a = np.sqrt(1 - f)
    m = 2 * a / (1 + a)
    lower = f / (1 + a)                      # equals 1 - a
    big_k = ellipkm1(lower / (1 + a))
    v = np.sqrt((1 + a) / 2) * (ellipe(m) - lower * big_k)
    slope = -3 * big_k / (4 * R2 * np.sqrt(1 + a))
    return v, slope, v - 4 * f * slope / 3


def forbes(f):
    v = 1 - f + f * np.log(f) / 6
    t = 1 + f / 9 - f * np.log(f) / 18
    return v, t


def current_formula(phi, force, v, t):
    return (force**2 / (16 * PI**2 * phi * t**2)
            * np.exp(-v * triangle_exponent(phi, force)))


def transmission_by_ode(phi, force, fermi, image):
    """Schroedinger equation at the Fermi level, outgoing wave at right."""
    depth = phi + fermi
    x_edge = (depth - np.sqrt(depth**2 - 4 * image * force)) / (2 * force)
    x_far = 20 * phi / force

    def potential(x):
        return phi - force * x - (image / x if image > 0 else 0.0)

    k_far = np.sqrt(-2 * potential(x_far))
    dk_far = (force - image / x_far**2) / k_far
    start = np.array([1.0 + 0j, 1j * k_far - dk_far / (2 * k_far)])
    sol = solve_ivp(lambda x, y: np.array([y[1], 2 * potential(x) * y[0]]),
                    (x_far, x_edge), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    psi, dpsi = sol.y[:, -1]
    k_metal = np.sqrt(2 * fermi)
    incident = (psi + dpsi / (1j * k_metal)) / 2
    return k_far / (k_metal * abs(incident)**2)


def transmission_by_airy(phi, force, fermi):
    """Exact transmission of the sharp-edged triangular barrier."""
    scale = (2 * force)**(1 / 3)
    ai, dai, bi, dbi = airy(scale * phi / force)
    psi, dpsi = bi + 1j * ai, -scale * (dbi + 1j * dai)
    k_metal = np.sqrt(2 * fermi)
    incident = (psi + dpsi / (1j * k_metal)) / 2
    return scale / PI / (k_metal * abs(incident)**2)


# Model parameters in atomic units
phi, force, fermi = 0.16, 0.01, 0.25
f = force / phi**2
v, v_slope, t = nordheim(f)
v_forbes, t_forbes = forbes(f)
G_triangle = triangle_exponent(phi, force)
G_image = exponent_by_quadrature(phi, force)

# WKB exponents: quadrature of the barrier against the formulas
assert abs(exponent_by_quadrature(phi, force, 0.0) / G_triangle - 1) < 1e-7
for height, ratio in [(0.16, f), (0.1, 0.05), (0.3, 0.9)]:
    field = ratio * height**2
    measured = (exponent_by_quadrature(height, field)
                / triangle_exponent(height, field))
    assert abs(measured - nordheim(ratio)[0]) < 1e-7

# Derivatives of the exponent with respect to barrier height and field
h = 1e-3 * phi
G_up = exponent_by_quadrature(phi + h, force)
G_down = exponent_by_quadrature(phi - h, force)
G_first = (G_up - G_down) / (2 * h)
G_second = (G_up - 2 * G_image + G_down) / h**2
width = force / (2 * np.sqrt(2 * phi) * t)
assert abs(G_first * width - 1) < 1e-5
step = 1e-3


def v_by_quadrature(ratio):
    field = ratio * phi**2
    return (exponent_by_quadrature(phi, field)
            / triangle_exponent(phi, field))


v_slope_numeric = (v_by_quadrature(f + step)
                   - v_by_quadrature(f - step)) / (2 * step)
assert abs(v_slope_numeric - v_slope) < 1e-5
field_index = -(exponent_by_quadrature(phi, force * (1 + step))
                - exponent_by_quadrature(phi, force * (1 - step))) / (2 * step)
eta = 4 * R2 / (3 * np.sqrt(phi))
index_forbes = eta / f - eta / 6
assert abs(field_index / index_forbes - 1) < 0.01

# Limits of v at both ends, and the accuracy of Forbes's form
small = 1e-4
series = (1 - (9 * np.log(2) / 8 + 3 / 16) * small
          + 3 / 16 * small * np.log(small))
assert abs(v_by_quadrature(small) - series) < 1e-6
end_slope = -3 * PI / (8 * R2)
near_one = 0.999
assert abs(v_by_quadrature(near_one) / (near_one - 1) / end_slope - 1) < 1e-3
q_matched = 1 + end_slope
grid = np.linspace(0.001, 0.999, 999)
v_grid, _, t_grid = nordheim(grid)
vf_grid, tf_grid = forbes(grid)
v_error = np.max(np.abs(vf_grid - v_grid))
v_relative = np.max(np.abs(vf_grid / v_grid - 1))
t_error = np.max(np.abs(tf_grid - t_grid))
assert v_error < 0.003 and v_relative < 0.004 and t_error < 0.01

# Supply of electrons: Fermi-sphere integral against the energy integral
levels = np.linspace(-fermi, 0, 121)
G_of_level = CubicSpline(
    levels, [exponent_by_quadrature(phi - w, force) for w in levels])
nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = (nodes + 1) / 2, weights / 2
k_fermi = np.sqrt(2 * fermi)
k = k_fermi * nodes[:, None]
cosine = nodes[None, :]
normal_energy = (k * cosine)**2 / 2 - fermi
flux = k**3 * cosine * np.exp(-G_of_level(normal_energy))
J_sphere = (2 / (2 * PI)**3 * 2 * PI * k_fermi
            * np.sum(weights[:, None] * weights[None, :] * flux))
u = fermi * nodes
J_energy = fermi * np.sum(weights * u * np.exp(-G_of_level(-u))) / (2 * PI**2)
assert abs(J_sphere / J_energy - 1) < 1e-6

# Currents and the error made by linearizing the exponent
J_triangle = current_formula(phi, force, 1.0, 1.0)
J_image = current_formula(phi, force, v, t)
J_forbes = current_formula(phi, force, v_forbes, t_forbes)
correction = -3 * width**2 * G_second
assert abs(J_sphere / J_image - 1 - correction) < 0.02
assert abs(J_forbes / J_image - 1) < 0.05
weak = 0.001
d_weak = weak / (2 * np.sqrt(2 * phi))
G_weak = triangle_exponent(phi, weak)
integral = quad(lambda z: z * np.exp(
    G_weak - triangle_exponent(phi + z * d_weak, weak)), 0, 40)[0]
expected = -3 * R2 * weak / (8 * phi**1.5)
assert abs((integral - 1) / expected - 1) < 0.05

# Transmission without WKB: sharp triangle, then image-rounded barrier
P_edge = 4 * np.sqrt(fermi * phi) / (fermi + phi)
very_weak = 0.0005
P_limit = (transmission_by_airy(phi, very_weak, fermi)
           * np.exp(triangle_exponent(phi, very_weak)))
assert abs(P_limit / P_edge - 1) < 0.01
D_airy = transmission_by_airy(phi, force, fermi)
D_ode = transmission_by_ode(phi, force, fermi, 0.0)
assert abs(D_ode / D_airy - 1) < 1e-3
P_triangle = D_airy * np.exp(G_triangle)
D_image = transmission_by_ode(phi, force, fermi, 0.25)
P_image = D_image * np.exp(G_image)
lower_force = 0.006
G_lower = exponent_by_quadrature(phi, lower_force)
P_lower = (transmission_by_ode(phi, lower_force, fermi, 0.25)
           * np.exp(G_lower))
assert 0.2 < P_image < 5
assert abs(np.log(P_lower / P_image)) < 0.1 * (G_lower - G_image)

# Conversion factors and output
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
field_si = const.physical_constants["atomic unit of electric field"][0]
bohr = const.physical_constants["Bohr radius"][0]
current_si = const.physical_constants["atomic unit of current"][0] / bohr**2
x_in = (phi - np.sqrt(phi**2 - force)) / (2 * force)
x_out = (phi + np.sqrt(phi**2 - force)) / (2 * force)

print(f"work function phi = {phi:.2f} hartree = {phi*hartree_ev:.3f} eV")
print(f"field F = {force:.3f} a.u. = {force*field_si*1e-9:.3f} V/nm")
print(f"band depth E_F = {fermi:.2f} hartree")
print(f"scaled field f = {f:.6f} (no unit)")
print(f"triangle width phi/F = {phi/force:.2f} bohr")
print(f"image barrier top = {phi-np.sqrt(force):.4f} hartree")
print(f"position of top = {1/(2*np.sqrt(force)):.3f} bohr")
print(f"inner turning point = {x_in:.3f} bohr")
print(f"outer turning point = {x_out:.3f} bohr")
print(f"G triangle = {G_triangle:.4f} (no unit)")
print(f"G image, quadrature = {G_image:.4f} (no unit)")
print(f"v elliptic = {v:.5f}, v Forbes = {v_forbes:.5f} (no unit)")
print(f"dv/df elliptic = {v_slope:.5f} (no unit)")
print(f"t elliptic = {t:.5f}, t Forbes = {t_forbes:.5f} (no unit)")
print(f"slope of v at f=1: {end_slope:.5f} (no unit)")
print(f"slope-matched coefficient q = {q_matched:.5f} (no unit)")
print(f"Forbes v, largest absolute error = {v_error:.5f} (no unit)")
print(f"Forbes v, largest relative error = {100*v_relative:.3f} percent")
print(f"Forbes t, largest absolute error = {t_error:.5f} (no unit)")
print(f"decay width d, image = {width:.6f} hartree")
print(f"eta = {eta:.4f}, exp(eta) = {np.exp(eta):.2f} (no unit)")
print(f"f^(-eta/6) = {f**(-eta/6):.4f} (no unit)")
print(f"d ln D/d ln F, quadrature = {field_index:.4f} (no unit)")
print(f"d ln D/d ln F, Forbes = {index_forbes:.4f} (no unit)")
print(f"J triangle = {J_triangle:.4e} a.u. = "
      f"{J_triangle*current_si:.4e} A/m^2")
print(f"J image, elliptic = {J_image:.4e} a.u. = "
      f"{J_image*current_si:.4e} A/m^2")
print(f"J image, Forbes = {J_forbes:.4e} a.u. = "
      f"{J_forbes*current_si:.4e} A/m^2")
print(f"J image / J triangle = {J_image/J_triangle:.2f} (no unit)")
print(f"J Forbes / J elliptic = {J_forbes/J_image:.4f} (no unit)")
print(f"J Fermi sphere, D=exp(-G) = {J_sphere:.4e} a.u.")
print(f"J Fermi sphere / J elliptic = {J_sphere/J_image:.4f} (no unit)")
print(f"leading correction -3 d^2 G'' = {correction:.4f} (no unit)")
print(f"P sharp triangle, weak-field formula = {P_edge:.4f} (no unit)")
print(f"P sharp triangle, Airy at F = {P_triangle:.4f} (no unit)")
print(f"P image barrier at F = {P_image:.4f} (no unit)")
print(f"lower field for comparison = {lower_force:.3f} a.u.")
print(f"G image at lower field = {G_lower:.4f} (no unit)")
print(f"P image at lower field = {P_lower:.4f} (no unit)")
print("all assertions hold")
```

It prints:

```
work function phi = 0.16 hartree = 4.354 eV
field F = 0.010 a.u. = 5.142 V/nm
band depth E_F = 0.25 hartree
scaled field f = 0.390625 (no unit)
triangle width phi/F = 16.00 bohr
image barrier top = 0.0600 hartree
position of top = 5.000 bohr
inner turning point = 1.755 bohr
outer turning point = 14.245 bohr
G triangle = 12.0680 (no unit)
G image, quadrature = 6.5941 (no unit)
v elliptic = 0.54642, v Forbes = 0.54818 (no unit)
dv/df elliptic = -0.98577 (no unit)
t elliptic = 1.05984, t Forbes = 1.06380 (no unit)
slope of v at f=1: -0.83304 (no unit)
slope-matched coefficient q = 0.16696 (no unit)
Forbes v, largest absolute error = 0.00238 (no unit)
Forbes v, largest relative error = 0.332 percent
Forbes t, largest absolute error = 0.00413 (no unit)
decay width d, image = 0.008340 hartree
eta = 4.7140, exp(eta) = 111.50 (no unit)
f^(-eta/6) = 2.0929 (no unit)
d ln D/d ln F, quadrature = 11.2411 (no unit)
d ln D/d ln F, Forbes = 11.2823 (no unit)
J triangle = 2.2720e-11 a.u. = 5.3741e+07 A/m^2
J image, elliptic = 4.8215e-09 a.u. = 1.1404e+10 A/m^2
J image, Forbes = 4.6851e-09 a.u. = 1.1082e+10 A/m^2
J image / J triangle = 212.21 (no unit)
J Forbes / J elliptic = 0.9717 (no unit)
J Fermi sphere, D=exp(-G) = 4.5390e-09 a.u.
J Fermi sphere / J elliptic = 0.9414 (no unit)
leading correction -3 d^2 G'' = -0.0661 (no unit)
P sharp triangle, weak-field formula = 1.9512 (no unit)
P sharp triangle, Airy at F = 1.9472 (no unit)
P image barrier at F = 0.9862 (no unit)
lower field for comparison = 0.006 a.u.
G image at lower field = 14.2129 (no unit)
P image at lower field = 1.0357 (no unit)
all assertions hold
```
